# Radiative Lifetime of a SiC Colour Centre: Narrow-Band Asymptotics and Local Fields: a numerical check

```python
"""Radiative lifetime of a colour centre in a transparent host.

Result under test:
    1/tau = n f^2 |d|^2 <E^3> / (3 pi eps0 hbar^4 c^3)
n: refractive index; d: bare transition dipole; E: photon energy;
<E^3>: mean over the normalized Franck-Condon distribution;
f: local-field factor, 3n^2/(2n^2+1) for an empty spherical cavity,
   (n^2+2)/3 for a Lorentz virtual cavity, 1 for no correction.
The example uses round model parameters, not data for a named defect.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spherical_jn, spherical_yn

hbar, c, eps0, mu0 = const.hbar, const.c, const.epsilon_0, const.mu_0
eV = const.e
debye = 1e-21 / c  # coulomb metre

# Model inputs
dipole_D = 5.0
zpl_eV = 1.20
huang_rhys = 3.0
phonon_eV = 0.040
index = 2.6
cavity_radius_nm = 0.20  # used only in the full-wave test


def f_none(n):
    return 1.0


def f_real(n):
    return 3 * n**2 / (2 * n**2 + 1)


def f_virtual(n):
    return (n**2 + 2) / 3


def rate(d_D, cube_eV3, n, factor):
    """Radiative rate in 1/s from the derived formula."""
    return (n * factor(n)**2 * (d_D * debye)**2 * cube_eV3 * eV**3
            / (3 * np.pi * eps0 * hbar**4 * c**3))


# ---- Test: vacuum field of modes in a dispersive medium ----
# Units hbar = eps0 = c = 1. Light is coupled to oscillators of
# frequency w_res with coupling w_pl; the lower branch is used.
w_res = 2.0
w_pl = np.sqrt((index**2 - 1) * (w_res**2 - 1))


def medium_index(w):
    return np.sqrt(1 + w_pl**2 / (w_res**2 - w**2))


def lower_branch(k):
    """Frequency and vacuum mean-square field times volume."""
    matrix = np.empty((len(k), 2, 2))
    matrix[:, 0, 0] = k**2
    matrix[:, 0, 1] = matrix[:, 1, 0] = k * w_pl
    matrix[:, 1, 1] = w_res**2 + w_pl**2
    values, vectors = np.linalg.eigh(matrix)
    w = np.sqrt(values[:, 0])
    field = k * vectors[:, 0, 0] + w_pl * vectors[:, 1, 0]
    return w, field**2 / (2 * w)


k_test = np.array([1.0, 2.0, 2.6, 3.5])
w_test, field2_test = lower_branch(k_test)
step = 1e-5
group_index = ((w_test + step) * medium_index(w_test + step)
               - (w_test - step) * medium_index(w_test - step)) / (2 * step)
assert np.allclose(field2_test,
                   w_test / (2 * medium_index(w_test) * group_index),
                   rtol=1e-6)
w_one = 1.0
group_one = ((w_one + step) * medium_index(w_one + step)
             - (w_one - step) * medium_index(w_one - step)) / (2 * step)

# ---- Test: golden-rule rate by an explicit sum over box modes ----
spacing = 0.06
axis = np.arange(-52, 53)
gx, gy, gz = np.meshgrid(axis + 0.13, axis + 0.29, axis + 0.41,
                         indexing="ij")
k_vectors = spacing * np.stack([gx.ravel(), gy.ravel(), gz.ravel()], axis=1)
k_size = np.linalg.norm(k_vectors, axis=1)
near = (k_size > 2.2) & (k_size < 3.05)
k_vectors, k_size = k_vectors[near], k_size[near]
w_modes, field2 = lower_branch(k_size)
w_low, w_high = 0.9, 1.1
inside = (w_modes > w_low) & (w_modes < w_high)
volume = (2 * np.pi / spacing)**3
expected = quad(lambda w: medium_index(w) * w**3 / (3 * np.pi),
                w_low, w_high)[0]
mode_ratios = []
for direction in ([0.0, 0.0, 1.0], [0.48, 0.60, 0.64]):
    unit = np.array(direction) / np.linalg.norm(direction)
    cosine = k_vectors[inside] @ unit / k_size[inside]
    total = 2 * np.pi * np.sum((1 - cosine**2) * field2[inside]) / volume
    mode_ratios.append(total / expected)
# Tolerance: the finite box makes the shell edges granular.
assert np.allclose(mode_ratios, 1.0, atol=5e-3)


# ---- Test: SI prefactor from the flux of a classical dipole ----
def classical_photon_rate(d_D, energy_eV, n):
    """Poynting flux / photon energy for dipole amplitude 2d."""
    w = energy_eV * eV / hbar
    amplitude = 2 * d_D * debye
    field_r = mu0 * w**2 * amplitude / (4 * np.pi)
    angular = quad(lambda t: 2 * np.pi * np.sin(t)**3, 0, np.pi)[0]
    return 0.5 * n * eps0 * c * field_r**2 * angular / (hbar * w)


assert np.isclose(classical_photon_rate(dipole_D, zpl_eV, index),
                  rate(dipole_D, zpl_eV**3, index, f_none), rtol=1e-7)


# ---- Test: real cavity from the full Maxwell solution ----
def wave_in_cavity(n, x):
    """Rate relative to vacuum; x = vacuum wavenumber * radius."""
    def outgoing(u):
        value = spherical_jn(1, u) + 1j * spherical_yn(1, u)
        slope = (spherical_jn(1, u, derivative=True)
                 + 1j * spherical_yn(1, u, derivative=True))
        return value, value + u * slope
    h_in, dh_in = outgoing(x)
    h_out, dh_out = outgoing(n * x)
    dh_out = dh_out / n**2
    j_in = spherical_jn(1, x)
    dj_in = j_in + x * spherical_jn(1, x, derivative=True)
    reflected = ((dh_in * h_out - h_in * dh_out)
                 / (j_in * dh_out - dj_in * h_out))
    return 1 + reflected.real


size_parameter = zpl_eV * eV / (hbar * c) * cavity_radius_nm * 1e-9
for n_test in (1.5, index, 3.5):
    assert np.isclose(wave_in_cavity(n_test, size_parameter),
                      n_test * f_real(n_test)**2, rtol=1e-4)
full_wave_factor = wave_in_cavity(index, size_parameter)

# ---- Test: Lorentz field from a lattice of dipoles in a needle ----
side = np.arange(-10, 11)
length = np.arange(-400, 401)
px, py, pz = np.meshgrid(side, side, length, indexing="ij")
r2 = (px**2 + py**2 + pz**2).astype(float)
keep = (px**2 + py**2 <= 100) & (r2 > 0)
lorentz_sum = np.sum((3 * pz[keep]**2 - r2[keep])
                     / (4 * np.pi * r2[keep]**2.5))
# Tolerance: the needle ends leave a small depolarizing field.
assert abs(lorentz_sum - 1 / 3) < 1e-3
assert np.isclose(1 + (index**2 - 1) * lorentz_sum, f_virtual(index),
                  rtol=3e-3)

# ---- Test: mean cube of photon energy from a displaced oscillator ----
mean_eV = zpl_eV - huang_rhys * phonon_eV
cube = (mean_eV**3 + 3 * mean_eV * huang_rhys * phonon_eV**2
        - huang_rhys * phonon_eV**3)
levels = np.arange(60)
ladder = np.diag(np.sqrt(levels[1:]), 1)
displaced = np.diag(levels.astype(float)) + np.sqrt(huang_rhys) * (
    ladder + ladder.T)
weights = np.linalg.eigh(displaced)[1][:, 0]**2
line_eV = zpl_eV - levels * phonon_eV
emitting = line_eV > 1e-9
cube_lines = np.sum(weights[emitting] * line_eV[emitting]**3)
assert np.isclose(cube_lines, cube, rtol=1e-8)
effective_eV = cube**(1 / 3)

# ---- Results under the three local-field models ----
models = {"no correction": f_none, "real cavity": f_real,
          "virtual cavity": f_virtual}
rates = {m: rate(dipole_D, cube, index, f) for m, f in models.items()}
tau_ns = {m: 1e9 / r for m, r in rates.items()}
vacuum_rate = rate(dipole_D, cube, 1.0, f_none)
prefactor = rate(1.0, 1.0, 1.0, f_none)

# ---- Test: complete lifetime by the independent road ----
independent_rate = full_wave_factor * sum(
    p * classical_photon_rate(dipole_D, e, 1.0)
    for p, e in zip(weights[emitting], line_eV[emitting]))
independent_tau = 1e9 / independent_rate
assert np.isclose(independent_tau, tau_ns["real cavity"], rtol=2e-4)

# ---- Test: logarithmic slope of the rate with refractive index ----
slopes = {"no correction": 1.0,
          "real cavity": 1 + 4 / (2 * index**2 + 1),
          "virtual cavity": 1 + 4 * index**2 / (index**2 + 2)}
for m, factor in models.items():
    up = rate(dipole_D, cube, index * np.exp(1e-4), factor)
    down = rate(dipole_D, cube, index * np.exp(-1e-4), factor)
    assert np.isclose(np.log(up / down) / 2e-4, slopes[m], rtol=1e-6)

tau_zpl = 1e9 / rate(dipole_D, zpl_eV**3, index, f_real)
tau_high_d = 1e9 / rate(1.1 * dipole_D, cube, index, f_real)
tau_low_d = 1e9 / rate(0.9 * dipole_D, cube, index, f_real)
model_spread = tau_ns["no correction"] / tau_ns["virtual cavity"]
dipole_spread = tau_low_d / tau_high_d
assert model_spread > dipole_spread

print(f"Transition dipole: {dipole_D:.2f} D")
print(f"Same dipole: {dipole_D * debye / (const.e * 1e-10):.3f} e angstrom")
print(f"Zero-phonon energy: {zpl_eV:.3f} eV")
print(f"Huang-Rhys factor: {huang_rhys:.1f}")
print(f"Phonon energy: {phonon_eV:.3f} eV")
print(f"Refractive index: {index:.2f}")
print(f"Zero-phonon weight: {weights[0]:.4f}")
print(f"Franck-Condon mean of photon energy: {mean_eV:.4f} eV")
print(f"Franck-Condon mean cube of photon energy: {cube:.6f} eV^3")
print(f"Cube root of that mean: {effective_eV:.4f} eV")
print(f"Mean cube / zero-phonon cube: {cube / zpl_eV**3:.4f}")
print(f"Prefactor K: {prefactor * 1e-6:.5f} us^-1 (for D^2 eV^3)")
print(f"Vacuum rate, same dipole and band: {vacuum_rate * 1e-6:.4f} us^-1")
print(f"Vacuum lifetime: {1e9 / vacuum_rate:.2f} ns")
for m, factor in models.items():
    print(f"{m}: field factor f = {factor(index):.4f}")
    print(f"{m}: n f^2 = {index * factor(index)**2:.4f}")
    print(f"{m}: rate = {rates[m] * 1e-6:.3f} us^-1")
    print(f"{m}: lifetime = {tau_ns[m]:.2f} ns")
    print(f"{m}: d ln(rate)/d ln(n) = {slopes[m]:.3f}")
print(f"Real cavity, all at zero-phonon energy: {tau_zpl:.2f} ns")
print(f"Real cavity, dipole 10% larger: {tau_high_d:.2f} ns")
print(f"Real cavity, dipole 10% smaller: {tau_low_d:.2f} ns")
print(f"Longest/shortest lifetime over models: {model_spread:.3f}")
print(f"Longest/shortest over dipole range: {dipole_spread:.3f}")
print(f"Test medium at unit frequency, n: {medium_index(w_one):.4f}")
print(f"Test medium at unit frequency, group index: {group_one:.4f}")
print(f"Mode sum / formula, dipole on axis: {mode_ratios[0]:.5f}")
print(f"Mode sum / formula, tilted dipole: {mode_ratios[1]:.5f}")
print(f"Test cavity radius: {cavity_radius_nm:.2f} nm")
print(f"Full-wave cavity factor: {full_wave_factor:.5f}")
print(f"Needle lattice sum (ideal 1/3): {lorentz_sum:.5f}")
print(f"Independent real-cavity lifetime: {independent_tau:.3f} ns")
print("success")
```

Printed output:

```
Transition dipole: 5.00 D
Same dipole: 1.041 e angstrom
Zero-phonon energy: 1.200 eV
Huang-Rhys factor: 3.0
Phonon energy: 0.040 eV
Refractive index: 2.60
Zero-phonon weight: 0.0498
Franck-Condon mean of photon energy: 1.0800 eV
Franck-Condon mean cube of photon energy: 1.275072 eV^3
Cube root of that mean: 1.0844 eV
Mean cube / zero-phonon cube: 0.7379
Prefactor K: 0.16455 us^-1 (for D^2 eV^3)
Vacuum rate, same dipole and band: 5.2454 us^-1
Vacuum lifetime: 190.64 ns
no correction: field factor f = 1.0000
no correction: n f^2 = 2.6000
no correction: rate = 13.638 us^-1
no correction: lifetime = 73.32 ns
no correction: d ln(rate)/d ln(n) = 1.000
real cavity: field factor f = 1.3967
real cavity: n f^2 = 5.0720
real cavity: rate = 26.604 us^-1
real cavity: lifetime = 37.59 ns
real cavity: d ln(rate)/d ln(n) = 1.275
virtual cavity: field factor f = 2.9200
virtual cavity: n f^2 = 22.1686
virtual cavity: rate = 116.283 us^-1
virtual cavity: lifetime = 8.60 ns
virtual cavity: d ln(rate)/d ln(n) = 4.087
Real cavity, all at zero-phonon energy: 27.74 ns
Real cavity, dipole 10% larger: 31.06 ns
Real cavity, dipole 10% smaller: 46.40 ns
Longest/shortest lifetime over models: 8.526
Longest/shortest over dipole range: 1.494
Test medium at unit frequency, n: 2.6000
Test medium at unit frequency, group index: 3.3385
Mode sum / formula, dipole on axis: 0.99994
Mode sum / formula, tilted dipole: 1.00004
Test cavity radius: 0.20 nm
Full-wave cavity factor: 5.07192
Needle lattice sum (ideal 1/3): 0.33302
Independent real-cavity lifetime: 37.588 ns
success
```
